\section*{Linear Dopant Shift of the Free-Energy Difference Between Hafnia Polymorphs, part 1}

(Sections cited here and not found follow in the second part.)

\section{The linear law at equal composition}

Before a supercell calculation ranks two doped polymorphs of hafnia, one must decide whether it also has to supply the chemical potential of the dopant. That potential depends on the source of the dopant and on the conditions of growth, so a free-energy difference that contained it would change with those conditions. When the two polymorphs have the same dopant fraction, it is not needed. If the dopant is also dilute, its leading effect follows from four free energies: those of a pure cell and of a singly substituted cell, for each polymorph.

Let the polymorphs be the monoclinic phase, labelled $m$, and the polar orthorhombic phase, labelled $o$. Each crystal has $N$ cation sites, which are equivalent by symmetry within each pure phase. An isovalent dopant D replaces $n=xN$ of the hafnium atoms, one for one. There are no compensating vacancies and no free carriers. The symbol $\Delta$ always means the value in $o$ minus the value in $m$, and lower-case free energies are per formula unit, that is, per cation site. The algebra uses atomic units, so $\hbar=1$, and $\beta=1/k_BT$.

Let $C$ denote a choice of the $n$ substituted sites. For a fixed $C$ the atoms still relax and vibrate. Summing over these motions within phase $\alpha$ gives the free energy of the arrangement,
\begin{equation}
A_\alpha(C)=-k_BT\ln \mathrm{Tr}\,e^{-\beta H_\alpha(C)} .
\end{equation}
The trace is restricted to motions that leave the crystal in phase $\alpha$ and the dopants on their sites. This requires the phase to be at least metastable: if a substituted cell collapses into another structure on relaxation, $A_\alpha(C)$ is not defined for it. The cell dimensions of each phase are held at their pure values; the second half estimates what their relaxation adds.

Write $A_\alpha(\emptyset)=Nf^0_\alpha$ for the pure crystal. One dopant, and then two dopants separated by $\mathbf r$, define
\begin{align}
g_\alpha&=A_\alpha(\text{one})-A_\alpha(\emptyset),\\
v_\alpha(\mathbf r)&=A_\alpha(\text{two at }\mathbf r)-A_\alpha(\emptyset)-2g_\alpha .
\end{align}
The first is the free energy of replacing one cation at a given site. It contains the change of bonding, the relaxation around the dopant and the change of the vibrations, but not the entropy of choosing the site. The second is what a pair costs beyond two isolated dopants; a negative value means attraction.

Now let the doped crystal be made from the pure monoclinic crystal. Each substitution takes one D atom from a reservoir, at chemical potential $\mu_{\rm D}$, and returns one Hf atom, at $\mu_{\rm Hf}$. With $\mu=\mu_{\rm D}-\mu_{\rm Hf}$ and $F_\alpha(N,n)$ the free energy of the doped crystal, the free energy of the whole process is
\begin{equation}
\Phi_\alpha=F_\alpha(N,n)+n\mu_{\rm Hf}-n\mu_{\rm D}-F_m(N,0)
=F_\alpha(N,n)-F_m(N,0)-n\mu .
\end{equation}
The reference crystal is the same for both products. Subtraction at equal $N$ and $n$ therefore gives
\begin{equation}
\Phi_o-\Phi_m=F_o(N,n)-F_m(N,n).
\label{cancel}
\end{equation}
The reservoir has cancelled, and neither diluteness nor any property of the interactions was used. What matters is that both products hold the same atoms. If their compositions differ, the difference per formula unit is
\begin{equation}
\frac{\Phi_o-\Phi_m}{N}=f_o(x_o)-f_m(x_m)-\mu(x_o-x_m),
\end{equation}
and the reservoir returns. With compositions one percentage point apart, an error of 1 eV in $\mu$ moves this difference by 0.01 eV.

For a tetravalent dopant the reservoirs may be the oxides. Equilibrium with them means $\mu_{\rm D}+2\mu_{\rm O}=\mu_{{\rm DO}_2}$ and $\mu_{\rm Hf}+2\mu_{\rm O}=\mu_{{\rm HfO}_2}$. Subtracting the second from the first removes oxygen and leaves $\mu=\mu_{{\rm DO}_2}-\mu_{{\rm HfO}_2}$. One trap remains. The value of $\mu_{{\rm HfO}_2}$ must refer to the same hafnia in both calculations. If each polymorph is given its own value, $\mu_{{\rm HfO}_2}=f^0_\alpha$, the substitution free energy becomes
\begin{equation}
g_\alpha-\mu=g_\alpha-\mu_{{\rm DO}_2}+f^0_\alpha ,
\end{equation}
and its difference between the phases is $\Delta g+\Delta f^0$ instead of $\Delta g$. That is a legitimate quantity, but it belongs with a host term counted over the remaining hafnium atoms, because
\begin{equation}
(1-x)\Delta f^0+x(\Delta g+\Delta f^0)=\Delta f^0+x\Delta g .
\end{equation}
Combining it with the full $\Delta f^0$ would introduce an error $x\Delta f^0$.

Equation \eqref{cancel} removes the reservoir but does not yet say how the result depends on $x$. Suppose first that the dopants do not interact. All arrangements then have the same free energy, $Nf^0_\alpha+ng_\alpha$, and there are $\binom{N}{n}$ of them, so
\begin{equation}
F_\alpha(N,n)=Nf^0_\alpha+ng_\alpha-k_BT\ln\binom{N}{n}.
\end{equation}
The binomial coefficient is the same in both phases. Subtracting and dividing by $N$ gives $\Delta f=\Delta f^0+x\Delta g$. The linear law belongs to the difference. Each $f_\alpha$ separately contains the mixing entropy, whose leading part $k_BT\,x\ln x$ has an infinite slope at $x=0$.

Interactions alter this at the next order, and for mobile dopants the correction is found most safely with a variable dopant number. Let phase $\alpha$ exchange dopants with a reservoir at potential $\mu$, and define
\begin{equation}
\zeta_\alpha=e^{\beta(\mu-g_\alpha)},\qquad
S_\alpha=\sum_{\mathbf r\neq0}\left[e^{-\beta v_\alpha(\mathbf r)}-1\right].
\end{equation}
Divide the grand partition function by the factor $e^{-\beta Nf^0_\alpha}$ of the pure crystal and call the result $\Xi_\alpha$. The empty crystal contributes 1. One dopant can occupy $N$ sites and contributes $N\zeta_\alpha$. For two dopants the first has $N$ sites and the second any other site; a factor $1/2$ removes the double counting:
\begin{equation}
\frac N2\zeta_\alpha^2\sum_{\mathbf r\neq0}e^{-\beta v_\alpha(\mathbf r)}
=\frac N2(N-1+S_\alpha)\zeta_\alpha^2 .
\end{equation}
The right side follows by adding and subtracting 1 in each of the $N-1$ terms. With $\ln(1+y)=y-y^2/2+\dots$,
\begin{align}
\ln\Xi_\alpha&=N\zeta_\alpha+\frac N2(N-1+S_\alpha)\zeta_\alpha^2-\frac{N^2}{2}\zeta_\alpha^2+\dots\nonumber\\
&=N\left[\zeta_\alpha+\tfrac12(S_\alpha-1)\zeta_\alpha^2+O(\zeta_\alpha^3)\right].
\label{xi}
\end{align}
The terms in $N^2$ cancel, as they must if the free energy is to be proportional to the size of the crystal. I assume that the interactions decay fast enough for the higher coefficients, too, to stay finite per site as $N$ grows.

The mean dopant fraction is $x=N^{-1}\,\partial\ln\Xi_\alpha/\partial(\beta\mu)$. Since $\partial\zeta_\alpha/\partial(\beta\mu)=\zeta_\alpha$,
\begin{equation}
x=\zeta_\alpha+(S_\alpha-1)\zeta_\alpha^2+O(\zeta_\alpha^3).
\end{equation}
To invert this, put $\zeta_\alpha=x+cx^2$. The terms in $x^2$ must cancel, so $c=-(S_\alpha-1)$ and
\begin{align}
\zeta_\alpha&=x-(S_\alpha-1)x^2+O(x^3),\\
\ln\zeta_\alpha&=\ln x-(S_\alpha-1)x+O(x^2).
\end{align}
The definition of $\zeta_\alpha$ now gives the potential that phase $\alpha$ needs in order to hold the fraction $x$:
\begin{equation}
\mu_\alpha(x)=g_\alpha+k_BT\left[\ln x-(S_\alpha-1)x\right]+O(x^2).
\label{mu}
\end{equation}
It carries a phase label, because one reservoir does not in general produce the same composition in both phases.

The free energy at fixed composition follows from the grand potential by adding $\mu_\alpha x$:
\begin{equation}
f_\alpha(x)=f^0_\alpha-\frac{k_BT}{N}\ln\Xi_\alpha+x\mu_\alpha(x).
\end{equation}
Inserting $\zeta_\alpha(x)$ into Eq. \eqref{xi} gives
\begin{align}
\frac{\ln\Xi_\alpha}{N}&=x-(S_\alpha-1)x^2+\tfrac12(S_\alpha-1)x^2+O(x^3)\nonumber\\
&=x-\tfrac12(S_\alpha-1)x^2+O(x^3).
\end{align}
Together with Eq. \eqref{mu}, the coefficient of $k_BT(S_\alpha-1)x^2$ in $f_\alpha$ is $+\frac12$ from the grand potential and $-1$ from $x\mu_\alpha$, in all $-\frac12$. Hence
\begin{equation}
f_\alpha=f^0_\alpha+xg_\alpha+k_BT\left[x\ln x-x+\tfrac12x^2\right]
-\tfrac12k_BT\,S_\alpha x^2+O(x^3).
\end{equation}
Because $(1-x)\ln(1-x)=-x+\frac12x^2+O(x^3)$, the square bracket is the ideal mixing term $x\ln x+(1-x)\ln(1-x)$ to this order. It does not depend on the phase. Subtraction leaves
\begin{equation}
\boxed{\Delta f(x)=\Delta f^0+x\,\Delta g+\tfrac12x^2\Delta B+O(x^3),\qquad B_\alpha=-k_BT\,S_\alpha .}
\label{main}
\end{equation}
The slope is the difference of two one-dopant quantities. Interactions enter first through pairs, and the number of pairs grows as $x^2$.

For a supercell with $N$ cations the slope is estimated by
\begin{equation}
\Delta g\simeq\left[A_o(\text{one})-A_m(\text{one})\right]-\left[A_o(\emptyset)-A_m(\emptyset)\right].
\end{equation}
No elemental or oxide reference energy appears. The finite-size error of the estimate comes from the interaction of the dopant with its periodic images, and it is judged by enlarging the cell. Errors in the computed energies themselves are a separate matter.

The expansion has a condition on each phase as well as on the difference: $x|S_\alpha|$ must be small. Strong attraction can make this severe. With twelve neighbours attracting by 0.5 eV at 900 K, $e^{-\beta v}\approx630$ and $S\approx7600$, so mobile dopants are dilute in the required sense only well below $x\approx10^{-4}$. Above that they gather in pairs or larger groups, and an isolated dopant is the wrong starting point. Free charged defects fail in another way. Their bare interaction falls as $1/r$, while the number of sites in a shell grows as $r^2$, so the sum $S_\alpha$ diverges. Trivalent dopants with separated oxygen vacancies are therefore outside the result. Neutral dopants that strain the crystal or carry electric dipoles are a marginal case. Their interaction falls as $1/r^3$, so the pair sum converges only through cancellation between directions, and its value depends on the shape of the crystal and on the conditions at its boundary. The pair coefficient then has a meaning only with these conditions specified.

Equivalence of the sites can be relaxed. Suppose that a fraction $p_s$ of the sites has substitution free energy $g_{\alpha s}$. The one-dopant sum becomes $N\sum_sp_se^{\beta(\mu-g_{\alpha s})}$, which has the previous form if
\begin{equation}
g_\alpha=-k_BT\ln\sum_sp_s\,e^{-\beta g_{\alpha s}} .
\end{equation}
The first-order law survives with this effective $g_\alpha$, provided that the dopants can choose their sites thermally. If they are placed at random and cannot move, the linear coefficient is instead the plain average $\sum_sp_sg_{\alpha s}$.

Equal reservoir potential is a different comparison. Let both phases exchange dopants with one source. To first order in $\zeta$, Eq. \eqref{xi} gives the grand potentials per formula unit, $\omega_\alpha=f^0_\alpha-k_BT\zeta_\alpha$, so
\begin{equation}
\Delta\omega=\Delta f^0-k_BT(\zeta_o-\zeta_m),\qquad
\frac{x_o}{x_m}\simeq\frac{\zeta_o}{\zeta_m}=e^{-\beta\Delta g}.
\label{open}
\end{equation}
Here $\mu$ remains, because both $\zeta_\alpha$ contain the factor $e^{\beta\mu}$. The phase that accepts the dopant more readily takes up more of it. Which comparison applies depends on the rate of the change and on contact with a dopant source: a structural change that is fast compared with dopant diffusion keeps $x$ fixed and calls for the linear law of Eq. \eqref{main}, while slow growth in contact with a dopant source calls for Eq. \eqref{open}. In the fast change the dopants also keep their sites. The pair term of Eq. \eqref{main}, which lets them rearrange in each phase, must then be replaced by one for frozen dopants.

At equal composition the dopant reservoir cancels from the free-energy difference, and for dilute dopants whose interactions decay fast enough the difference is linear in $x$ with slope $\Delta g$, with pair interactions entering at order $x^2$. It remains to find the pair term for frozen dopants and to test the law in a worked hafnia model.
